## Reversible stress change on growth interruption

Tensile stress is positive, and the temperature $T$ is the same with the flux on and off. The film has thickness $h$ and columnar grains of square cross-section with side $L$. It is clamped to a rigid substrate. $\Omega$ is the atomic volume, $M$ the equibiaxial modulus, and $\mu_0$ the chemical potential of an atom at the flat, unstressed surface at rest. Stress terms in chemical potentials are kept to first order. Stress and in-plane strain are averaged over a grain, and redistribution of atoms along the boundaries keeps the stress uniform through the thickness.

### Problem 1. The surface under flux

Adatoms of areal density $n$ form a dilute ideal gas. They arrive with flux $F$ and join steps with relaxation time $\tau_s$, so that

$$\frac{dn}{dt}=F-\frac{n-n_{eq}}{\tau_s}.$$

Exchange with grain boundaries is taken not to disturb this balance. Find the surface chemical potential during steady growth and after the flux stops.

**Solution.** For a dilute ideal gas at fixed $T$, $\mu_s=A+kT\ln n$ with constant $A$. At $n=n_{eq}$ the adatoms are in equilibrium with the solid, so $\mu_s=\mu_0$ there. Subtracting the two relations gives

$$\mu_s-\mu_0=kT\ln\frac{n}{n_{eq}}.$$

Setting $dn/dt=0$ gives the steady supersaturation ratio

$$S=\frac{n}{n_{eq}}=1+\frac{F\tau_s}{n_{eq}},\qquad \mu_s=\mu_0+kT\ln S .$$

If the flux stops at $t=0$, the ratio becomes $1+(S-1)e^{-t/\tau_s}$, and $\mu_s$ returns to $\mu_0$.

### Problem 2. The chemical potential in a stressed boundary

Insert $N$ atoms per grain evenly into the boundaries. Each insertion costs a free energy $\mu_0+b$ apart from elastic energy, where the constant $b$ describes a possible change of boundary structure. Find the chemical potential $\mu_b$ of a boundary atom.

**Solution.** A grain has four side faces, each shared with a neighbour, so the boundary area per grain is $2Lh$. The inserted atoms open each boundary by $\delta=N\Omega/(2Lh)$. Since the film is clamped, the grains are compressed by the same length. With $\varepsilon_0$ the elastic strain before insertion,

$$\varepsilon=\varepsilon_0-\frac{\delta}{L}=\varepsilon_0-\frac{N\Omega}{2L^2h},\qquad \sigma=M\varepsilon .$$

Two equal in-plane stresses do work, so the elastic energy density is $2\cdot\tfrac12\sigma\varepsilon=M\varepsilon^2$. The energy per grain is $U=L^2hM\varepsilon^2$, and

$$\frac{dU}{dN}=2L^2hM\varepsilon\left(-\frac{\Omega}{2L^2h}\right)=-\Omega\sigma .$$

Therefore

$$\mu_b=\mu_0+b-\Omega\sigma .$$

Tension lowers the chemical potential in the boundary; compression raises it.

### Problem 3. The difference between the two steady stresses

Adatoms exchange freely with the boundaries, so that $\mu_b=\mu_s$ in each steady state. Compare the stress during growth, $\sigma_g$, with the stress at rest, $\sigma_r$. How many atoms per grain separate the two states?

**Solution.** At rest $\mu_s=\mu_0$, which gives $\sigma_r=b/\Omega$. During growth,

$$\mu_0+b-\Omega\sigma_g=\mu_0+kT\ln S .$$

The structural term cancels in the difference:

$$\boxed{\;\Delta\sigma\equiv\sigma_r-\sigma_g=\frac{kT}{\Omega}\ln S\;}$$

For $S>1$ the growing film is more compressive than the resting film. Neither $M$, $L$ nor $h$ enters this amount. They do enter the number of atoms that must move. From $d\sigma/dN=-M\Omega/(2L^2h)$,

$$\Delta N=\frac{2L^2h\,\Delta\sigma}{M\Omega}.$$

### Problem 4. Stopping and resuming the flux

Let the exchange rate be linear in the difference of chemical potentials and proportional to the boundary length $2L$ per grain at the surface:

$$\frac{dN}{dt}=2L\gamma\,\frac{\mu_s-\mu_b}{kT}.$$

Hold $h$, $L$ and $\gamma$ fixed. Find the stress after the flux stops and after it resumes. In what sense is the change reversible?

**Solution.** Problems 1 to 3 give $\mu_s-\mu_b=kT\ln S+\Omega(\sigma-\sigma_r)$. Multiplying the exchange rate by $d\sigma/dN$ gives

$$\frac{d\sigma}{dt}=-\frac{\sigma-\sigma_r+(kT/\Omega)\ln S}{\tau},\qquad \tau=\frac{LhkT}{M\Omega^2\gamma}.$$

Take $\tau_s\ll\tau$, so that $S$ drops to 1 at once when the flux stops. Starting from $\sigma_g=\sigma_r-\Delta\sigma$,

$$\boxed{\;\sigma(t)=\sigma_r-\Delta\sigma\,e^{-t/\tau}\;}$$

If the flux resumes after complete recovery, with time counted from the restart, then at the same fixed geometry

$$\sigma(t)=\sigma_r-\Delta\sigma\left(1-e^{-t/\tau}\right).$$

As many atoms enter the boundaries as left them during recovery, $\Delta N$ per grain, and the stress returns to its growth value. The change is reversible in this sense of a restored state. It is not thermodynamically reversible: during recovery the driving difference falls linearly with the number of atoms moved, from $kT\ln S$ to zero, so the dissipated free energy per grain is

$$\tfrac12\,\Delta N\,kT\ln S=\frac{L^2h(\Delta\sigma)^2}{M}>0 .$$

The finite decay of the adatom density can be bounded. Since $\ln[1+(S-1)e^{-t/\tau_s}]\le(S-1)e^{-t/\tau_s}$, integrating the linear equation shows that it changes $\sigma(t)$ by at most $(kT/\Omega)(S-1)\tau_s/\tau$.

### Problem 5. What changes when the kinetics are nonlinear

Replace the linear law by

$$\frac{dN}{dt}=2L\gamma\left[e^{(\mu_s-\mu_0)/kT}-e^{(\mu_b-\mu_0)/kT}\right].$$

Find the recovery after the flux stops, again at fixed geometry and with $\tau_s\ll\tau$.

**Solution.** The bracket vanishes when $\mu_s=\mu_b$, so both steady stresses and $\Delta\sigma$ are unchanged. Put $y=\Omega(\sigma-\sigma_r)/kT$. With $\mu_s=\mu_0$ and $\mu_b-\mu_0=-kTy$,

$$\frac{dy}{dt}=-\frac{1-e^{-y}}{\tau}.$$

Multiplication by $e^y$ gives $d(e^y-1)/dt=-(e^y-1)/\tau$. The initial value is $e^{y(0)}=1/S$, hence

$$\sigma(t)=\sigma_r+\frac{kT}{\Omega}\ln\left[1-\left(1-\frac1S\right)e^{-t/\tau}\right].$$

The initial slope is $(kT/\Omega)(S-1)/\tau$, compared with $(kT/\Omega)\ln S/\tau$ for the linear law. Since $S-1>\ln S$ for $S>1$, recovery starts faster. The total amount follows from equilibrium, whereas the purely exponential course follows from the linear rate law.

### Problem 6. What free exchange requires while the film thickens

During growth at rate $R$, new material arrives with stress $\sigma_d$. Keep the linear exchange law and constant $L$, $\gamma$, $S$ and $\sigma_d$. Find the steady stress and the condition under which it equals $\sigma_g$.

**Solution.** Consider the force per unit width, $h\sigma$. Deposition adds $R\sigma_d$ per unit time. Exchange contributes $h$ times the rate found in Problem 4. Because $\tau\propto h$, the ratio

$$v=\frac{h}{\tau}=\frac{M\Omega^2\gamma}{LkT}$$

is a constant exchange velocity, and

$$\frac{d(h\sigma)}{dt}=R\sigma_d-v(\sigma-\sigma_r+\Delta\sigma).$$

At constant stress the left side is $R\sigma$. The steady stress is therefore

$$\sigma_s=\frac{R\sigma_d+v(\sigma_r-\Delta\sigma)}{R+v}.$$

Stopping the flux now restores

$$A=\sigma_r-\sigma_s=\frac{v\,\Delta\sigma-R(\sigma_d-\sigma_r)}{R+v},$$

with $\sigma(t)=\sigma_r-Ae^{-t/\tau}$ at the thickness reached. As $R/v\to0$, $A\to\Delta\sigma$. This limit is the meaning of free exchange in a growing film.

It also justifies fixed geometry on resumption. If growth restarts from $\sigma_r$ at thickness $h_0$, the force balance gives

$$\sigma-\sigma_s=A\left(\frac{h_0}{h}\right)^{1+v/R},\qquad h=h_0+Rt .$$

At fixed $t/\tau$, with $\tau=h_0/v$, the right side tends to $\Delta\sigma\,e^{-t/\tau}$ as $R/v\to0$. The exponential return of Problem 4 is recovered.

### Problem 7. Evaporated Cu at 50 °C

A model Cu film with an assumed (111) texture is evaporated at 50 °C, or 323.15 K. The growth rate is 0.1 nm/s, and the flux is stopped at a thickness of 100 nm. The assumed model parameters are:

- atomic volume $\Omega$ = 0.012 nm³ and grain size $L$ = 50 nm;
- equilibrium adatom density $n_{eq}$ = 10⁻⁴ nm⁻² and adatom relaxation time $\tau_s$ = 3 × 10⁻⁶ s;
- exchange coefficient $\gamma$ = 30 nm⁻¹ s⁻¹;
- arrival stress $\sigma_d-\sigma_r$ = 200 MPa.

Find the reversible stress change and its time constant.

**Solution.** *Amount.* The flux is $F=R/\Omega$ = 8.33 nm⁻² s⁻¹. Problem 1 gives $S$ = 1.25, so growth raises the surface chemical potential by 6.21 meV. In the free-exchange limit,

$\Delta\sigma=(kT/\Omega)\ln S$ = 83.0 MPa.

This is a change toward tension when the flux stops. At the stated thickness the force per unit width rises by $h\Delta\sigma$ = 8.30 N/m.

*Modulus.* Let the in-plane strain be $\varepsilon$ and the strain along the unit normal $\mathbf n=(1,1,1)/\sqrt3$ be $\varepsilon+g$. In the cubic axes, the diagonal strains are $\varepsilon+g/3$ and the off-diagonal tensor strains are $g/3$. With $K=C_{11}+2C_{12}$, the corresponding stresses are

$$s_d=K\left(\varepsilon+\frac g3\right),\qquad s_o=\frac{2C_{44}g}{3}.$$

The free surface requires $s_d+2s_o=0$, which gives $g=-3K\varepsilon/(K+4C_{44})$. The in-plane stress is $s_d-s_o=-2C_{44}g$, hence

$$M=\frac{6C_{44}K}{K+4C_{44}} .$$

The compiled room-temperature values listed by D. N. Blaschke are $C_{11}$ = 168.3 GPa, $C_{12}$ = 121.2 GPa and $C_{44}$ = 75.7 GPa. Used in the model at the growth temperature, they give $M$ = 261 GPa.

*Time.* Problem 4 gives $\tau$ = 19.8 s, with half of the change complete after $\tau\ln2$ = 13.7 s. The recovery in the free-exchange limit is:

| Time after stopping | Linear law (MPa) | Nonlinear law of Problem 5 (MPa) |
|---|---|---|
| $\tau$ | 52.4 | 54.6 |
| $2\tau$ | 71.7 | 72.8 |
| $3\tau$ | 78.8 | 79.2 |

Both columns tend to the same $\Delta\sigma$. Complete recovery moves $\Delta N$ = 1.32 × 10⁴ atoms per grain and closes each boundary by $L\Delta\sigma/M$ = 0.0159 nm.

*Checks on the premises.* The exchange velocity is $v$ = 5.06 nm/s, so $R/v$ = 0.0198. With this finite ratio, Problem 6 gives a restored stress of $A$ = 77.5 MPa instead of the free-exchange value. The adatom decay alters the stress by at most 1.41 × 10⁻⁵ MPa. In the free-exchange limit, just after the flux stops, atoms leave the boundaries at $2\gamma\ln S/L$ per unit film area under the linear law, a fraction 0.0321 of the former deposition flux.

The model film thus becomes more tensile by 83.0 MPa under free exchange, and by 77.5 MPa at the stated growth rate and exchange coefficient. In both cases the linear law gives an exponential recovery with the same $\tau$ at fixed thickness.